## Electron loss and the ion-ion stage of a hydrogen afterglow

**Student:** Positive ions and electrons diffuse to the wall together, and diffusion gives exponentials. An exponential never reaches zero. How can electrons disappear at a finite time?

**Lecturer:** Let us fix the premises first.

- A slab of hydrogen gas lies between absorbing walls at $x=\pm L/2$. It holds $\mathrm{H_3^+}$ (density $n_+$), $\mathrm{H^-}$ ($n_-$) and electrons ($n_e$).
- From $t=0$ on, all three have the same temperature $T$. Nothing is produced, attached, detached or recombined in the volume.
- The plasma is quasi-neutral, $n_+=n_-+n_e$.
- Fluxes are drift plus diffusion with constant $D_j$ and mobilities $\mu_j=eD_j/k_BT$.
- The densities vanish at the walls and start in the fundamental mode $f(x)=\cos(x/\Lambda)$, with $\Lambda=L/\pi$, so $f''=-f/\Lambda^2$.

With $\varepsilon=eE/k_BT$ and a prime for $\partial/\partial x$,

$$\Gamma_+=-D_+(n_+'-n_+\varepsilon),\quad \Gamma_-=-D_-(n_-'+n_-\varepsilon),\quad \Gamma_e=-D_e(n_e'+n_e\varepsilon).\tag{1}$$

**Student:** The field is unknown.

**Lecturer:** Charge conservation supplies it. Subtract the continuity equations $\partial n_j/\partial t=-\Gamma_j'$ and use quasi-neutrality: $(\Gamma_+-\Gamma_--\Gamma_e)'=0$. By symmetry every flux is zero at $x=0$, so $\Gamma_+=\Gamma_-+\Gamma_e$ everywhere. Now try $n_j=N_j(t)f(x)$ for all three species. Solving the zero-current condition for the field gives

$$\varepsilon=-g\,\frac{f'}{f},\qquad g=\frac{D_eN_e+D_-N_--D_+N_+}{S},\qquad S=D_eN_e+D_-N_-+D_+N_+.\tag{2}$$

**Student:** You guessed that the three profiles keep one shape. Why should they?

**Lecturer:** Insert (2) into (1). Every flux is then proportional to $f'$:

$$\Gamma_+=-D_+N_+(1+g)f',\quad \Gamma_-=-D_-N_-(1-g)f',\quad \Gamma_e=-D_eN_e(1-g)f'.$$

Since $f''=-f/\Lambda^2$, the factor $f$ cancels from each continuity equation, and the shape persists. What remains is

$$\frac{d\ln N_+}{dt}=-\frac{D_+(1+g)}{\Lambda^2},\quad \frac{d\ln N_-}{dt}=-\frac{D_-(1-g)}{\Lambda^2},\quad \frac{d\ln N_e}{dt}=-\frac{D_e(1-g)}{\Lambda^2}.\tag{3}$$

The common temperature was needed here: it makes the same $\varepsilon$ appear in all three brackets of (1).

**Student:** But $g$ changes with time, so these are still coupled.

**Lecturer:** Eliminate $g$. Divide each rate by its diffusion coefficient. Adding the first two removes $g$, and comparing the last two removes $1-g$:

$$\frac1{D_+}\frac{d\ln N_+}{dt}+\frac1{D_-}\frac{d\ln N_-}{dt}=-\frac2{\Lambda^2},\qquad \frac1{D_-}\frac{d\ln N_-}{dt}=\frac1{D_e}\frac{d\ln N_e}{dt}.$$

Integrate from $t=0$, where a subscript 0 marks initial values, and define $\delta=D_-/D_e$:

$$\frac1{D_+}\ln\frac{N_{+0}}{N_+}+\frac1{D_-}\ln\frac{N_{-0}}{N_-}=\frac{2t}{\Lambda^2},\tag{4}$$

$$\frac{N_-}{N_{-0}}=\left(\frac{N_e}{N_{e0}}\right)^{\delta}.\tag{5}$$

Together with $N_+=N_-+N_e$, these determine all three amplitudes.

### The trapped stage

**Student:** Where is the trapping? Equation (5) says negative ions leave as soon as electrons do.

**Lecturer:** They leave by a small power. Let $D_e\to\infty$ at fixed $D_+$ and $D_-$, so $\delta\to0$. As long as $N_e/N_{e0}$ stays above some fixed positive number, (5) gives $N_-\to N_{-0}$. The second term of (4) equals $D_e^{-1}\ln(N_{e0}/N_e)$ by (5), so it vanishes, and

$$N_+=N_{+0}\,e^{-2D_+t/\Lambda^2},\qquad N_e=N_{+0}\,e^{-2D_+t/\Lambda^2}-N_{-0}.\tag{6}$$

The field does this: $g\to1$ in (2), which doubles the positive-ion diffusion and cancels the diffusion of negative ions.

The electron amplitude is a decaying exponential minus a constant, and such a difference does reach zero. With $\alpha_0=N_{-0}/N_{e0}$ we have $N_{+0}/N_{-0}=(1+\alpha_0)/\alpha_0$, hence

$$\boxed{t_0=\frac{\Lambda^2}{2D_+}\ln\left(1+\frac1{\alpha_0}\right)}\tag{7}$$

**Student:** You assumed that $N_e$ stays finite until $t_0$. Could it collapse earlier?

**Lecturer:** Suppose it tended to zero at some $t<t_0$. Then $N_+$ and $N_-$ would approach a common value $N\le N_{-0}$. The left side of (4) would be at least $D_+^{-1}\ln(N_{+0}/N_{-0})=2t_0/\Lambda^2$, which exceeds the right side. That is a contradiction.

Conversely, suppose $N_e/N_{e0}$ stayed above a positive number at some $t>t_0$. Then (6) would hold and make $N_e$ negative, again a contradiction. So in this limit the electrons vanish at $t_0$.

### The ion-ion stage

**Student:** And then the negative ions are free?

**Lecturer:** Yes. For $t>t_0$ put $N_+=N_-=N$ in (4) and subtract the value $2t_0/\Lambda^2=D_+^{-1}\ln(N_{+0}/N_{-0})$:

$$\left(\frac1{D_+}+\frac1{D_-}\right)\ln\frac{N_{-0}}{N}=\frac{2(t-t_0)}{\Lambda^2}.$$

Therefore

$$\boxed{N=N_{-0}\,e^{-D(t-t_0)/\Lambda^2},\qquad D=\frac{2D_+D_-}{D_++D_-}}\tag{8}$$

**Student:** Real electrons have a finite $D_e$. By (5), $N_e=0$ would require $N_-=0$. So my objection stands.

**Lecturer:** It stands for finite $D_e$: $N_e$ stays positive, and $t_0$ marks a change of regime. To locate the change, compare the two negative fluxes. From the expressions above (3),

$$\frac{\Gamma_e}{\Gamma_-}=\frac{D_eN_e}{D_-N_-}.$$

Negative ions carry more than half of the negative current once $N_e/N_-<\delta$. Now add a transport model: one mean free path $\lambda$ for all three species, $D_j=\lambda\bar v_j/3$, with $\bar v_j=\sqrt{8k_BT/\pi M_j}$. With electron mass $m$, the threshold becomes

$$\frac{n_e}{n_-}<\delta=\frac{D_-}{D_e}=\left(\frac m{M_-}\right)^{1/2}.\tag{9}$$

Far below this threshold, $D_eN_e$ drops out of (2), so $1-g=2D_+/(D_++D_-)$. By (3) the electrons then decay at the rate $2D_+D_e/[(D_++D_-)\Lambda^2]$, which is $1/\delta$ times the ion rate.

### The wall potential

**Student:** If no electrons are left, why should the wall be charged at all?

**Lecturer:** Because the two ions have different thermal speeds. This needs a separate wall model. Between a plasma-side plane and the wall lies a collisionless layer. Particles enter it as the outward halves of Maxwellians whose densities $n_+$, $n_-$, $n_e$ obey $n_+=n_-+n_e$. The potential falls monotonically by $|\Phi_w|$ to the wall, which absorbs every arriving particle and emits none.

A negative particle of mass $M$ arrives if $Mv^2/2>e|\Phi_w|$. Its flux is

$$n\sqrt{\frac{M}{2\pi k_BT}}\int_{v_m}^{\infty}v\,e^{-Mv^2/2k_BT}dv=\frac{n\bar v}4e^{-e|\Phi_w|/k_BT},\qquad v_m=\sqrt{\frac{2e|\Phi_w|}{M}}.$$

Positive ions are accelerated, so all of them arrive, with flux $n_+\bar v_+/4$. Zero current gives

$$\Phi_w=-\frac{k_BT}{e}\ln\frac{n_e\bar v_e+n_-\bar v_-}{n_+\bar v_+}.\tag{10}$$

**Student:** Positive ions do not come back from the wall, while repelled negative ions do. Then the actual densities at your plane are not equal.

**Lecturer:** The neutrality premise concerns the Maxwellians that feed the layer. Returning particles do not enter the current balance at the wall, so (10) fixes the total drop across the layer. The shape of the potential inside would require Poisson's equation.

With $n_e=0$ and $n_+=n_-$, only the speed ratio remains:

$$\boxed{\Phi_w=-\frac{k_BT}{2e}\ln\frac{M_+}{M_-}}\tag{11}$$

Here $\Phi_w$ is the wall potential relative to the plasma-side plane. It is negative for $M_+>M_-$: the lighter negative ion must be held back. Electrons and negative ions face the same barrier, so their flux ratio at the wall is $n_e\bar v_e/(n_-\bar v_-)$, which equals one at the threshold (9).

### Numbers for the hydrogen afterglow

**Student:** Show me how far a finite $D_e$ moves the result.

**Lecturer:** Take $T=$ 300 K, $L=$ 6 cm, $M_+=$ 3.02 amu and $M_-=$ 1.01 amu. The model parameters are an assumed mean free path $\lambda=$ 0.5 mm and an assumed initial ratio $\alpha_0=$ 2.

Then $\Lambda=$ 1.91 cm, more than ten times $\lambda$. The transport model gives $D_+=$ 0.242 m²/s, $D_-=$ 0.418 m²/s and $D_e=$ 17.9 m²/s. From (7),

$t_0=$ 0.306 ms.

For finite $D_e$, write $z=N_-/N_{-0}$. By (5), $N_e/N_{e0}=z^{1/\delta}$, and (4) becomes

$$\ln\frac{1+\alpha_0}{\alpha_0z+z^{1/\delta}}+\frac{D_+}{D_-}\ln\frac1z=\frac{2D_+t}{\Lambda^2}.\tag{12}$$

At $t=t_0$ its root is $z=$ 0.956, so a fraction 0.142 of the initial electrons is still present.

The threshold is $\delta=$ 0.0233. Setting $N_e/N_-=z^{1/\delta-1}/\alpha_0=\delta$ gives $z=(\alpha_0\delta)^{\delta/(1-\delta)}=$ 0.929, and (12) places this at $t=$ 0.376 ms.

**Student:** So the crossing comes after $t_0$. Does that spoil the ion-ion formula?

**Lecturer:** Test it at $2t_0$. Equation (8), with $D=$ 0.306 m²/s, predicts that a fraction 0.773 of the negative ions remains. The root of (12) at that time agrees to within one part in $10^4$.

As for the wall, (10) gives −84.1 mV at $t=0$, and (11) gives −14.2 mV in the ion-ion stage. In this model the electrons fade around $t_0$, the negative ions take over their current, and the wall keeps the smaller negative potential set by the ion masses.